# Effective-Mass Equation for a Shallow Donor and Its Neglected Terms

A donor atom in a semiconductor binds one electron weakly. The problem is to reduce the motion of this electron, in the full crystal potential, to a hydrogen-like equation, to keep account of what is discarded, and to evaluate the result for GaAs.

**Setting.** The one-electron Hamiltonian is

$$H=\frac{p^2}{2m_0}+V_{\rm per}(\mathbf r)+U(\mathbf r),\qquad U(r)=-\frac{e^2}{4\pi\epsilon_0\epsilon r},$$

where $V_{\rm per}$ is the periodic potential of the perfect crystal and $\epsilon$ its static dielectric constant. "Screened" here means divided by $\epsilon$; there are no free carriers that would cut off the Coulomb tail. This Hamiltonian already leaves out several things:

- the wave-vector dependence of $\epsilon$, which matters at distances of a lattice constant;
- the difference between the donor core and the host atom it replaces;
- spin-orbit coupling;
- the delayed response of the lattice to the moving electron;
- electron correlation beyond static screening;
- all other donors.

The conduction band has a single, isotropic minimum at $\mathbf k=0$, with $E_c(\mathbf k)\approx E_c+\hbar^2k^2/2m^*$. The Bloch functions are $\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}(\mathbf r)$, and $|u_{n\mathbf k}|^2$ has average 1 over a primitive cell of volume $\Omega$. Then $\langle\psi_{n\mathbf k}|\psi_{n'\mathbf k'}\rangle=(2\pi)^3\delta_{nn'}\delta(\mathbf k-\mathbf k')$. Fourier transforms are $\tilde U(\mathbf q)=\int U e^{-i\mathbf q\cdot\mathbf r}d^3r$.

## (a) Write the Schrödinger equation in the Bloch basis, without approximation.

**Solution.** The Bloch functions are complete, so

$$\psi=\sum_n\int_{\rm BZ}\frac{d^3k}{(2\pi)^3}\,\varphi_n(\mathbf k)\,\psi_{n\mathbf k}.$$

Insert this in $H\psi=E\psi$, use $(p^2/2m_0+V_{\rm per})\psi_{n\mathbf k}=E_n(\mathbf k)\psi_{n\mathbf k}$, and project on $\psi_{n\mathbf k}$:

$$[E_n(\mathbf k)-E]\varphi_n(\mathbf k)+\sum_{n'}\int_{\rm BZ}\frac{d^3k'}{(2\pi)^3}\langle n\mathbf k|U|n'\mathbf k'\rangle\varphi_{n'}(\mathbf k')=0.\tag{1}$$

The product $u^*_{n\mathbf k}u_{n'\mathbf k'}$ is lattice periodic and has a Fourier series over reciprocal vectors, $\sum_{\mathbf G}C_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$. Each coefficient depends on $n,\mathbf k,n',\mathbf k'$. Therefore

$$\langle n\mathbf k|U|n'\mathbf k'\rangle=\sum_{\mathbf G}C_{\mathbf G}\int U e^{-i(\mathbf k-\mathbf k'-\mathbf G)\cdot\mathbf r}d^3r=\sum_{\mathbf G}C_{\mathbf G}\,\tilde U(\mathbf k-\mathbf k'-\mathbf G).\tag{2}$$

The coefficient $C_0$ is the cell-averaged overlap $\langle u_{n\mathbf k}|u_{n'\mathbf k'}\rangle$.

## (b) Reduce (1) to an equation for one smooth function, naming each term dropped.

**Solution.** Suppose that the bound state extends over a length $a^*$ much larger than the lattice constant, and that its binding energy is much smaller than the gap $E_g$. Then $\varphi_c(\mathbf k)$ is concentrated at $k\lesssim1/a^*$, and the other $\varphi_n$ are small. Take $n=c$ in (1) and make five replacements.

1. **Umklapp terms, $\mathbf G\neq0$, are dropped.** Since $\tilde U(\mathbf q)=-e^2/(\epsilon_0\epsilon q^2)$, they are smaller than the $\mathbf G=0$ term by about $q^2/G^2\sim1/(a^*G)^2$.

2. **Interband terms, $n'\neq c$, are dropped.** To first order in $\mathbf k\cdot\mathbf p$ mixing, with $\mathbf p_{nc}=\langle u_{n0}|\mathbf p|u_{c0}\rangle$, the state $u_{c\mathbf k'}$ contains $u_{n0}$ with amplitude $\hbar\mathbf k'\cdot\mathbf p_{nc}/[m_0(E_c-E_n)]$. The mixing of $u_{c0}$ into $u_{n\mathbf k}$ has the opposite energy denominator, so
$$\langle u_{n\mathbf k}|u_{c\mathbf k'}\rangle\approx\frac{\hbar(\mathbf k'-\mathbf k)\cdot\mathbf p_{nc}}{m_0(E_c-E_n)}.$$
A factor $\mathbf k-\mathbf k'$ multiplying $\tilde U(\mathbf k-\mathbf k')$ is a gradient in real space. The coupling is thus proportional to $\nabla U$, and it changes the energy in second order. For a smooth potential that change is governed by $|\nabla U|^2$. For the Coulomb potential this local form cannot be used alone: $|\nabla U|^2\propto r^{-4}$, and its average over an s state diverges at the origin like $1/r_c$ when distances below $r_c$ are excluded. Part (d) therefore includes the coupling by solving a coupled-band equation.

3. **The intraband overlap $\langle u_{c\mathbf k}|u_{c\mathbf k'}\rangle$ is set to 1.** With phases chosen so that $\langle u_{c0}|u_{c\mathbf k}\rangle$ is real and positive, the error is quadratic in the wave vectors; part (d) evaluates it.

4. **The band is taken as parabolic.** The term in $k^4$ and higher ones are dropped.

5. **The integral over the Brillouin zone is extended to all $\mathbf k'$.**

What remains is

$$\left[\frac{\hbar^2k^2}{2m^*}+E_c-E\right]\varphi_c(\mathbf k)+\int\frac{d^3k'}{(2\pi)^3}\tilde U(\mathbf k-\mathbf k')\varphi_c(\mathbf k')=0.$$

Define the envelope $F(\mathbf r)=\int\frac{d^3k}{(2\pi)^3}\varphi_c(\mathbf k)e^{i\mathbf k\cdot\mathbf r}$. Multiplication by $k^2$ becomes $-\nabla^2$, and the convolution becomes the product $UF$:

$$\boxed{\left[-\frac{\hbar^2}{2m^*}\nabla^2-\frac{e^2}{4\pi\epsilon_0\epsilon r}\right]F=(E-E_c)F}\tag{3}$$

Replacing $u_{c\mathbf k}$ by $u_{c0}$ in the expansion of $\psi$ gives $\psi(\mathbf r)\approx F(\mathbf r)\,u_{c0}(\mathbf r)$. The periodic potential has not been neglected: it is contained in $m^*$ and in the rapidly varying factor $u_{c0}$.

## (c) Find the ground state, and evaluate it for GaAs.

Use $m^*=0.067\,m_0$ and $\epsilon=12.5$ as assumed model inputs of roughly the size found in GaAs; their last digits are not to be read as data.

**Solution.** Try the nodeless function $F=e^{-r/a^*}/\sqrt{\pi a^{*3}}$. For a spherical function $\nabla^2F=F''+2F'/r$, so

$$\nabla^2F=\left(\frac1{a^{*2}}-\frac{2}{a^*r}\right)F.$$

In (3) the $1/r$ terms must cancel, $\hbar^2/(m^*a^*)=e^2/(4\pi\epsilon_0\epsilon)$, and the constants give the energy:

$$a^*=\frac{4\pi\epsilon_0\epsilon\hbar^2}{m^*e^2}=a_0\,\epsilon\frac{m_0}{m^*},\qquad E_c-E=\frac{\hbar^2}{2m^*a^{*2}}={\rm Ry}\,\frac{m^*/m_0}{\epsilon^2}\equiv{\rm Ry}^*.$$

With the hydrogen values 13605.7 meV and 0.052918 nm,

$${\rm Ry}^*=\frac{13605.7\times0.067}{12.5^2}=5.83\ \text{meV},\qquad a^*=\frac{0.052918\times12.5}{0.067}=9.87\ \text{nm}.$$

The radial density $r^2F^2$ peaks at $r=a^*$, so about 10 nm is the most probable distance; the mean distance is $\tfrac32a^*=14.8$ nm. A small mass spreads the state, and a large $\epsilon$ both spreads it and weakens the attraction.

The binding energy depends on the inputs. With the trial value $\epsilon=12.9$, about 3 % larger, the same formulas give 5.48 meV and 10.2 nm. The figure 5.8 meV therefore belongs to $\epsilon\approx12.5$.

## (d) Find the leading shifts from band curvature and from the intraband overlap.

Use a model in which the s-like conduction state couples to three p-like valence states a gap $E_g$ below, without spin-orbit splitting. Take $E_g=1.5$ eV.

**Solution.** Choose the phases of the p-like states so that the coupling of the conduction state to the three of them is the real vector $P\mathbf k$. Only the combination along $\mathbf k$ couples. All states also have the free-electron energy $\hbar^2k^2/2m_0$. With energies measured from $E_c$, the upper root of the two-level problem is

$$E_c(k)=\frac{\hbar^2k^2}{2m_0}+\frac{E_g}{2}\left[\sqrt{1+\frac{4P^2k^2}{E_g^2}}-1\right]\approx\frac{\hbar^2k^2}{2m_0}+\frac{P^2k^2}{E_g}-\frac{P^4k^4}{E_g^3}.$$

Comparing the $k^2$ terms, with $\mu=m^*/m_0$,

$$\frac{P^2}{E_g}=\frac{\hbar^2}{2m^*}-\frac{\hbar^2}{2m_0}=\frac{\hbar^2}{2m^*}(1-\mu).\tag{4}$$

**Band curvature.** Let $T=\hbar^2k^2/2m^*$. By (4) the quartic term is $-(1-\mu)^2T^2/E_g$. Equation (3) gives $TF=(-{\rm Ry}^*-U)F$, and from part (c) $U=-2{\rm Ry}^*a^*/r$. Hence

$$\langle T^2\rangle=\int|TF|^2d^3r={\rm Ry}^{*2}\left\langle\left(\frac{2a^*}{r}-1\right)^2\right\rangle.$$

The averages follow from $|F|^2$:

$$\left\langle\frac1r\right\rangle=\frac4{a^{*3}}\int_0^\infty re^{-2r/a^*}dr=\frac1{a^*},\qquad\left\langle\frac1{r^2}\right\rangle=\frac4{a^{*3}}\int_0^\infty e^{-2r/a^*}dr=\frac2{a^{*2}}.$$

So $\langle T^2\rangle=(8-4+1){\rm Ry}^{*2}=5\,{\rm Ry}^{*2}$, and

$$\Delta E_{\rm band}=-5(1-\mu)^2\frac{{\rm Ry}^{*2}}{E_g}.$$

**Overlap.** To second order in $k$, $u_{c\mathbf k}$ has the s-component $1-\tfrac12\eta^2k^2$ and the p-components $\eta\mathbf k$, with $\eta=P/E_g$. Thus

$$\langle u_{c\mathbf k}|u_{c\mathbf k'}\rangle\approx1-\tfrac12\eta^2k^2-\tfrac12\eta^2k'^2+\eta^2\mathbf k\cdot\mathbf k'=1-\tfrac12\eta^2|\mathbf k-\mathbf k'|^2.$$

The dropped term $-\tfrac12\eta^2q^2\tilde U(\mathbf q)$ is the transform of $+\tfrac12\eta^2\nabla^2U$. Physically, the admixed valence states smear the electron over a length of order $\eta$, so that it samples the averaged potential. Because $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$, we have $\nabla^2U=+(e^2/\epsilon_0\epsilon)\,\delta(\mathbf r)$. With $e^2/(\epsilon_0\epsilon)=8\pi{\rm Ry}^*a^*$ and $|F(0)|^2=1/(\pi a^{*3})$,

$$\Delta E_{\rm ov}=\frac{\eta^2}{2}\,8\pi{\rm Ry}^*a^*\,\frac{1}{\pi a^{*3}}=\frac{4\eta^2{\rm Ry}^*}{a^{*2}}.$$

From (4), $\eta^2=(\hbar^2/2m^*)(1-\mu)/E_g={\rm Ry}^*a^{*2}(1-\mu)/E_g$, so

$$\Delta E_{\rm ov}=+4(1-\mu)\frac{{\rm Ry}^{*2}}{E_g}.$$

**Numbers.** Here ${\rm Ry}^{*2}/E_g=5.834^2/1500=0.0227$ meV and $1-\mu=0.933$. The shifts are

$$-5(0.933)^2(0.0227)=-0.099\ \text{meV},\qquad+4(0.933)(0.0227)=+0.085\ \text{meV}.$$

They nearly cancel: the sum is $-0.014$ meV, which raises the binding energy by about 0.2 %. Correcting the band curvature alone would overstate the change sevenfold in first order. With the full $E_c(k)$ in place of the quartic term, the band-only shift is $-0.088$ meV, about six times the net change.

**A check that keeps the interband coupling.** In the limit $m^*\ll m_0$ the free-electron terms vanish. Let $f$ be the conduction envelope and $\mathbf g$ the three valence envelopes, all subject to $U$, with energy $E$ measured from $E_c$. Replacing $\mathbf k$ by $-i\nabla$ gives

$$Ef=Uf-iP\nabla\cdot\mathbf g,\qquad(E+E_g-U)\,\mathbf g=-iP\nabla f.$$

Eliminating $\mathbf g$,

$$-\nabla\cdot\left[\frac{P^2}{E_g+E-U}\nabla f\right]+Uf=Ef.$$

In this limit the formulas above predict a shift $(-5+4){\rm Ry}^{*2}/E_g=-0.0227$ meV. Numerical integration of the last equation gives $-0.0229$ meV. The remainder, about 1 % of the shift, contains the second-order interband effect together with the other higher terms of this model. It is small through cancellation: the conduction band alone, with its full dispersion and full overlaps, gives $-0.028$ meV, and the interband coupling returns about $+0.005$ meV.

**A check in a complete crystal.** The numerical check also diagonalizes a one-dimensional crystal of lattice constant $a$, closed into a ring of length $16b$, with the impurity potential $-\hbar^2/(m^*b\sqrt{x^2+2b^2})$. In units of $\hbar^2/(m_0a^2)$, for $b=12a$:

- the full energy is $-0.0465683$ and the envelope energy $-0.0465749$, a difference of $6.567\times10^{-6}$;
- the quartic term is $-2.434\times10^{-5}$ and the overlap term $+3.090\times10^{-5}$, with sum $6.564\times10^{-6}$.

The two terms account for the difference. Their sum is positive here and negative for the GaAs donor, so its sign depends on the potential and the band parameters. Setting $x=bs$ shows that the envelope energy scales as $b^{-2}$ and both corrections as $b^{-4}$. Going from $b=6a$ to $12a$ indeed reduces the difference from $1.054\times10^{-4}$ by a factor of 16.

The full state also resembles $Fu_{c0}$: the squared overlap is 0.996 for $b=6a$ and 0.999 for $b=12a$. The deficit is, to leading order, the valence admixture $\eta^2\langle k^2\rangle$. For the GaAs donor $\langle k^2\rangle=1/a^{*2}$, and this admixture is $(1-\mu){\rm Ry}^*/E_g=0.933\times0.00389\approx0.4\,\%$.

## (e) Estimate the terms that come from short distances.

Take the cubic lattice constant as 0.565 nm, again as an assumed input. GaAs has a face-centred cubic lattice, so $\Omega=0.565^3/4=0.0451$ nm³.

**Solution.** *Umklapp.* Near the band edge, one vector $\mathbf G$ adds the potential $C_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}U$. Summed over $\mathbf G$, including zero, these terms make $|u_{c0}|^2U$: the electron feels $U$ weighted by its true density within each cell. In first order, with the angular average $\sin(Gr)/(Gr)$ of the exponential,

$$\Delta E_{\mathbf G}=-C_{\mathbf G}\frac{8{\rm Ry}^*}{a^{*2}G}\int_0^\infty e^{-2r/a^*}\sin(Gr)\,dr=-\frac{8C_{\mathbf G}{\rm Ry}^*}{(a^*G)^2+4}\approx-\frac{8C_{\mathbf G}{\rm Ry}^*}{(a^*G)^2}.$$

The shortest vectors have $G=2\pi\sqrt3/0.565=19.26$ nm$^{-1}$, so $a^*G\approx190$. With $C_{\mathbf G}=1$ each gives $-0.0013$ meV. Screening is weaker at such short wavelengths. Without any screening, and with $C_{\mathbf G}=1$ for all eight shortest vectors, the first-order shift would be $-0.13$ meV. Since $|C_{\mathbf G}|\le1$ when $|u_{c0}|^2$ averages to 1, this is an upper limit on the size of the first-order term for that shell, not an estimate of its value. It does not bound the higher orders, which are not small when the term is unscreened and $C_{\mathbf G}$ is near 1: solving (3) with the angularly averaged term added, and the envelope restricted to wave vectors inside a sphere of the zone's volume, then gives about $-0.24$ meV. This value depends strongly on the cut-off: a sphere of 1.5 times the radius gives about $-0.56$ meV, so equation (3) does not settle the size of the higher orders. Longer vectors are not included.

The smallness rests on a smooth potential. In the one-dimensional crystal, a Gaussian impurity of width $0.1a$ owes 38 % of the matrix element examined to umklapp terms; for width $1.0a$ the share is about $2\times10^{-9}$.

*Zone boundary.* The transform of $F$ is

$$\varphi_c(k)=\frac{4\pi}{k}\int_0^\infty rF\sin(kr)\,dr=\frac{8\sqrt{\pi a^{*3}}}{(1+k^2a^{*2})^2}.$$

Replace the zone by a sphere of equal volume, with radius $K=(6\pi^2/\Omega)^{1/3}=10.95$ nm$^{-1}$. With $s=ka^*$, the weight outside is

$$\frac{32}{\pi}\int_{Ka^*}^\infty\frac{s^2ds}{(1+s^2)^4}\approx\frac{32}{5\pi}(Ka^*)^{-5}=1.4\times10^{-10}.$$

The same tail limits the band expansion of part (d). The average of $k^4$ converges, but that of $k^6$ diverges, because its integrand $s^2\,s^6/s^8$ tends to a constant. Corrections beyond first order in $1/E_g$ cannot be found by averaging further powers of $k$ one at a time.

*Central cell.* Near the donor nucleus the true potential differs from $U$. Represent the difference by a well of depth $w$ filling one cell volume. If the well hardly changes $F$, first-order theory gives

$$\Delta E_{\rm cc}=-w\,\Omega|F(0)|^2=-\frac{w\,\Omega}{\pi a^{*3}}.$$

The electron spends a fraction $\Omega/(\pi a^{*3})=1.5\times10^{-5}$ of its time in that cell. For an illustrative depth of 1 eV the shift is $-0.015$ meV, and direct integration with the well included agrees. This depth is not the property of a particular donor element. The shift requires $F(0)\ne0$, so at this order it affects s states and makes their binding depend on the chemical species.

First-order theory requires $w\ll\hbar^2/(2m^*R^2)$, with $R$ the well radius. A spherical well binds the electron by itself at $w_0=(\pi^2/4)\,\hbar^2/(2m^*R^2)$, about 29 eV for $R=0.221$ nm. Solving (3) with the well added, the mean radius is 4.5 nm at $0.9\,w_0$ and 1.4 nm at $w_0$, with binding energies of about 22 and 126 meV: first-order theory has failed, but the state still covers many cells. Within (3), only above $w_0$ does it shrink to the size of a cell, 0.5 nm at $1.2\,w_0$ and 0.2 nm at $2w_0$, where the binding is comparable to or larger than the gap. These depths are many times $E_g$, however, and the single-band equation fails well before them. In the coupled-band equation of part (d), the same well added to $U$ gives a shift of $-0.016$ meV at 1 eV, a binding of 7.6 meV at 9 eV, and about 150 meV with a mean radius of 0.6 nm at 10 eV, only $0.35\,w_0$, where (3) still gives about 6 meV. The value $w_0$ is thus not the threshold of a real impurity. Once the state shrinks to a cell, the assumptions of part (b) no longer hold; such an impurity is deep rather than shallow.

## (f) How far can the value 5.8 meV be trusted?

**Solution.** The conditions of part (b) are met: ${\rm Ry}^*/E_g=0.0039$ and $a^*G\approx190$. The band and overlap terms together change the energy by about 0.01 meV in the model used, as does the illustrative central cell. The limit on the first-order shift from the first umklapp shell is 0.13 meV; higher orders are not bounded by it. Changing $\epsilon$ from 12.5 to 12.9 changes the binding by $5.834-5.478\approx0.36$ meV, more than any of these first-order values. That range was chosen for illustration. Since ${\rm Ry}^*\propto\epsilon^{-2}$, a relative uncertainty $\delta$ in $\epsilon$ shifts the binding by $2\delta\,{\rm Ry}^*$, which exceeds 0.13 meV once $\delta$ is above about 1 %. If $\epsilon$ is uncertain by more than that, it outweighs the band and overlap terms, the first-order shift from the first umklapp shell and the 1 eV central cell. It need not outweigh a stronger central cell: in part (e) a well of 10 eV raises the binding from about 5.9 to about 150 meV in the coupled-band equation, and the depth of the well for a real donor has not been determined here.

The effects listed under the setting and not evaluated remain outside this comparison. Two of them set further conditions. The static $\epsilon$ presumes that the lattice can follow the electron; the coupling to lattice vibrations also changes the effective mass. And the donors must be dilute, with a spacing much larger than $a^*$, since otherwise neighbouring envelopes overlap and the isolated level broadens into a band.

## Numbers as computed

```
GaAs DONOR, rounded inputs
effective mass: 0.067 m0
static dielectric constant: 12.5
band gap: 1.5 eV
cubic lattice constant: 0.565 nm
hydrogen Rydberg: 13605.7 meV
hydrogen Bohr radius: 0.052918 nm
binding energy, formula: 5.834 meV
binding energy, radial grid: 5.834 meV
effective Bohr radius, formula: 9.87 nm
most probable radius, radial grid: 9.85 nm
mean radius, radial grid: 14.81 nm
binding energy if eps = 12.9: 5.478 meV
effective Bohr radius if eps = 12.9: 10.19 nm
NEGLECTED TERMS, GaAs donor
ratio Ry*/gap: 0.00389
quartic band shift: -0.0988 meV
intraband overlap shift: +0.0847 meV
sum of these two: -0.0141 meV
coupled-band shift, m* << m0, integrated: -0.0229 meV
same, first-order formula -Ry*^2/gap: -0.0227 meV
shortest reciprocal vector G: 19.26 1/nm
umklapp shift per G for C_G = 1, screened: -0.00129 meV
8 shortest G, C_G = 1, unscreened: -0.129 meV
radius of sphere with zone volume: 10.95 1/nm
1s weight outside that sphere: 1.38e-10
primitive cell volume: 0.0451 nm^3
1s probability in one cell at the donor: 1.492e-05
central-cell shift, 1.0 eV well, first order: -0.0149 meV
central-cell shift, same well, integrated: -0.0150 meV
1D CRYSTAL, energy unit hbar^2/(m0 a^2), length unit a
lattice coefficients V1, V2: 2.0, 3.0
gap at k = 0: 6.2999
effective mass: 0.07455 m0
overlap coefficient g: 0.9856 a^2
umklapp share of matrix element, width 0.1 a: 0.381
umklapp share of matrix element, width 1.0 a: 1.7e-09
b = 6 a: full energy -0.1861940, envelope energy -0.1862994
  difference full - envelope: 1.054e-04
  quartic term -3.894e-04, overlap term 4.944e-04, sum 1.050e-04
  misfit relative to smaller term: 0.0009
  squared overlap of full state with F u0: 0.99596
b = 12 a: full energy -0.0465683, envelope energy -0.0465749
  difference full - envelope: 6.567e-06
  quartic term -2.434e-05, overlap term 3.090e-05, sum 6.564e-06
  misfit relative to smaller term: 0.0001
  squared overlap of full state with F u0: 0.99899
```
